# Neutral vacancy product in GaN: independence from the gallium chemical potential

## 1. Definitions and conventions

The crystal is nearly perfect GaN holding a dilute population of vacancies; "dilute" refers to the vacancies. It has \(M\) gallium sites and \(M\) nitrogen sites, occupied by \(N_{Ga}\) and \(N_N\) atoms. The numbers of vacancies are

\[
n_A=M-N_{Ga},\qquad n_B=M-N_N ,
\]

with \(A\) for the gallium and \(B\) for the nitrogen sublattice. Site fractions are \(x_A=n_A/M\) and \(x_B=n_B/M\). A concentration is \([V]=N_s x\), where \(N_s\) is the number of sites per volume on one sublattice.

Temperature \(T\) and pressure are fixed. Three free energies describe the crystal, all measured from one common zero for the atoms:

- \(g_0\) is the free energy of perfect GaN per formula unit.
- \(a\) is the free energy of making a neutral gallium vacancy at a given site, the removed atom being taken to the zero.
- \(b\) is the same for a neutral nitrogen vacancy.

Vibrational and spin contributions are inside \(a\) and \(b\). The entropy of choosing the sites is not; it is counted separately. Vacancies do not interact, apart from never sharing a site.

The crystal can also gain or lose whole GaN units at its surface, and this exchange is in equilibrium. The statement to be shown is

\[
[V_{Ga}^0][V_N^0]=N_s^2e^{-g_S/kT},\qquad g_S=a+b+g_0 .
\]

The gallium chemical potential \(\mu_{Ga}\) does not appear on the right, although each factor on the left depends on it.

## 2. The simple case: neutral vacancies

Let every vacancy be neutral. The vacant sites can be chosen in

\[
W=\frac{M!}{n_A!\,N_{Ga}!}\;\frac{M!}{n_B!\,N_N!}
\]

ways, so the free energy is

\[
G=Mg_0+an_A+bn_B-kT\ln W .
\]

For large numbers \(\ln n!\simeq n\ln n-n\). The linear terms cancel because \(n_A+N_{Ga}=n_B+N_N=M\), leaving

\[
\ln W=2M\ln M-n_A\ln n_A-N_{Ga}\ln N_{Ga}-n_B\ln n_B-N_N\ln N_N .
\]

The atom numbers are conserved, but \(M\) is not. Moving one gallium and one nitrogen atom from the interior to the surface adds one site of each kind and leaves two vacancies behind. At fixed atom numbers, \(dn_A=dn_B=dM\), hence

\[
\frac{\partial\ln W}{\partial M}
=2(\ln M+1)-(\ln n_A+1)-(\ln n_B+1)=-\ln(x_Ax_B).
\]

Equilibrium requires

\[
\frac{\partial G}{\partial M}=g_0+a+b+kT\ln(x_Ax_B)=0,
\]

and therefore

\[
x_Ax_B=e^{-g_S/kT}. \tag{1}
\]

The second derivative is \(kT(1/n_A+1/n_B-2/M)\). It is positive because \(n_A\) and \(n_B\) are smaller than \(M\), so the stationary point is a minimum.

The sum \(g_S\) is the free energy of the surface process just described: two vacancies cost \(a+b\), and the freed atoms form a new unit of crystal, contributing \(g_0\).

**Limit: equal atom numbers.** If \(N_{Ga}=N_N\), then \(n_A=n_B\) and (1) gives \(x_A=x_B=e^{-g_S/2kT}\). The half is the usual result for a defect made in pairs. A surplus of nitrogen atoms makes \(n_A\) larger than \(n_B\), but their product in site fractions stays the same.

## 3. Where the chemical potential enters

The gallium chemical potential is \(\mu_{Ga}=\partial G/\partial N_{Ga}\) at fixed \(N_N\), with \(M\) free to adjust. Since \(\partial G/\partial M=0\), the adjustment of \(M\) contributes nothing to first order, and the derivative may be taken at fixed \(M\). Then \(dn_A=-dN_{Ga}\), and

\[
\frac{\partial\ln W}{\partial N_{Ga}}=(\ln n_A+1)-(\ln N_{Ga}+1)=\ln\frac{n_A}{N_{Ga}} .
\]

Thus

\[
\mu_{Ga}=-a-kT\ln\frac{n_A}{N_{Ga}},
\qquad
\frac{x_A}{1-x_A}=e^{-(a+\mu_{Ga})/kT}. \tag{2}
\]

Exchanging the sublattices gives

\[
\frac{x_B}{1-x_B}=e^{-(b+\mu_N)/kT}. \tag{3}
\]

A higher \(\mu_{Ga}\) fills gallium vacancies. To see what it does to nitrogen vacancies, add the two chemical potentials:

\[
\mu_{Ga}+\mu_N=-a-b-kT\ln(x_Ax_B)+kT\ln[(1-x_A)(1-x_B)] .
\]

By (1), \(-kT\ln(x_Ax_B)=g_S=a+b+g_0\), so

\[
\mu_{Ga}+\mu_N=g_0+kT\ln[(1-x_A)(1-x_B)]. \tag{4}
\]

**Dilute limit.** For small site fractions the last term is about \(-kT(x_A+x_B)\). Dropping it leaves \(\mu_{Ga}+\mu_N=g_0\): raising \(\mu_{Ga}\) lowers \(\mu_N\) by the same amount. Equations (2) and (3) become

\[
x_A\simeq e^{-(a+\mu_{Ga})/kT},\qquad
x_B\simeq e^{-(b+g_0-\mu_{Ga})/kT}.
\]

The two exponents depend on \(\mu_{Ga}\) with opposite signs, and the dependence cancels in the product.

Equilibrium with N\(_2\) gas has not been used. What matters is that the crystal exchanges atoms and whole formula units under one pair of chemical potentials. If \(\mu_N\) were held fixed while \(\mu_{Ga}\) changed, the crystal would grow or dissolve, and the cancellation would be lost.

## 4. Charged vacancies present as well

Let gallium vacancies occur in charge states \(q\), with numbers \(n_q\) and \(n_A=\sum_q n_q\). Electrons come from a reservoir at Fermi level \(E_F\). Write the free energy of a vacancy in state \(q\), including its electron exchange, as \(a+\delta_q\), with \(\delta_0=0\). The count for the gallium sublattice becomes

\[
W_A=\frac{M!}{N_{Ga}!\prod_q n_q!}.
\]

Two independent changes give all that is needed.

First, convert a neutral vacancy into state \(q\) at fixed \(M\). The free energy changes by \(\delta_q+kT\ln(n_q/n_0)\), which vanishes at equilibrium:

\[
n_q=n_0e^{-\delta_q/kT}. \tag{5}
\]

Second, create a neutral vacancy of each kind together with a new pair of sites. Only \(M\), \(n_0\) and the number of neutral nitrogen vacancies change. Each sublattice contributes \(\ln M-\ln n_0\), with its own \(n_0\), to the change of \(\ln W\). The condition is again

\[
x_A^0x_B^0=e^{-g_S/kT}. \tag{6}
\]

No charge has been moved, so \(E_F\) is absent. This remains true when \(E_F\) is itself fixed by charge neutrality. One small correction then arises: the added cell, meaning one formula unit of volume \(1/N_s\), gives the carriers more volume. For an ideal electron gas of density \(n\) this lowers the free energy by \(nkT/N_s\), a relative change of order \(n/N_s\) in the product. It is about \(2\times10^{-5}\) for the doping used below.

In (2), the numerator becomes the neutral fraction, while \(1-x_A\) still means the fraction of gallium sites that are filled.

**Test on a finite lattice.** Take energies in units of \(kT\): \(g_0=-12\), \(a=12\), \(b=14\), so \(g_S=14\). One charged state of the gallium vacancy lies 1 below the neutral one; nitrogen vacancies are neutral. With \(10^7\) gallium atoms, the factorial free energy was minimized numerically for three surpluses of nitrogen atoms:

- Surplus \(-60000\): \(\mu_{Ga}=-3.040\), \(x_A^0=1.284\times10^{-4}\), \(x_B=6.475\times10^{-3}\).
- Surplus \(0\): \(\mu_{Ga}=-4.345\), \(x_A^0=4.729\times10^{-4}\), \(x_B=1.758\times10^{-3}\).
- Surplus \(+60000\): \(\mu_{Ga}=-5.648\), \(x_A^0=1.732\times10^{-3}\), \(x_B=4.800\times10^{-4}\).

The neutral gallium vacancy fraction changes by a factor of 13.5. The product stays between \(8.312\times10^{-7}\) and \(8.314\times10^{-7}\), against \(e^{-14}=8.315\times10^{-7}\). The largest deficit is 0.04 %. It comes from using the most probable state in place of a thermal average over both the site number and the split between charge states. The full average of \(x_A^0x_B\) equals \(e^{-14}\); averaging over the site number alone still leaves 0.03 %. At the minimum of the factorial free energy, the slope of \(\ln n!\) is close to \(\ln(n+\tfrac12)\) instead of \(\ln n\), which lowers the product by a relative \(1/2n_0+1/2n_B\). For the first composition \(n_0\simeq1300\), which accounts for the 0.04 %.

The chemical potentials were found from differences of the minimum free energy, without using (2). Their span can be predicted from composition. By (5) and (6), the total vacancy numbers obey

\[
n_An_B=\bar n^2,\qquad \bar n=M\sqrt{e^{-14}(1+e)}\simeq1.76\times10^4 ,
\]

while \(n_A-n_B=N_N-N_{Ga}=D\). Setting \(n_A=\bar ne^u\) and \(n_B=\bar ne^{-u}\) gives \(D=2\bar n\sinh u\). In the dilute limit \(\mu_{Ga}\) shifts by \(-kTu\), so between \(D=-60000\) and \(D=+60000\) its span is

\[
2kT\,\operatorname{arsinh}\frac{60000}{2\bar n}=2.608\,kT .
\]

The numerical span is also \(2.608\,kT\). At the first composition \(\mu_{Ga}+\mu_N-g_0=-0.0070\,kT\), the small shift required by (4) when \(x_A+x_B\) is about 0.7 %.

## 5. Products that do depend on the chemical potential

Compensation is controlled by charged vacancies. Let the gallium vacancy accept up to three electrons at levels \(\varepsilon_1,\varepsilon_2,\varepsilon_3\), and let the nitrogen vacancy have a donor level \(\varepsilon_D\), all measured from the valence edge, as is \(E_F\). These levels are free-energy differences. Then

\[
\delta_{3-}=\varepsilon_1+\varepsilon_2+\varepsilon_3-3E_F,
\qquad \delta_+=E_F-\varepsilon_D .
\]

Each captured electron costs its level and is taken from the reservoir at \(E_F\); a released electron is returned to it. From (5) and (6),

\[
[V_{Ga}^{3-}][V_N^+]
=N_s^2e^{-g_S/kT}
e^{-(\varepsilon_1+\varepsilon_2+\varepsilon_3-\varepsilon_D)/kT}
e^{2E_F/kT}. \tag{7}
\]

The pair carries a net charge of \(-2\), hence the factor \(e^{2E_F/kT}\). For nondegenerate electrons \(n=N_ce^{(E_F-E_c)/kT}\), where \(E_c\) is the conduction edge and \(N_c\) the effective density of states. The product is therefore proportional to \(n^2\). Two limits show when it varies.

**Weak compensation.** With \(N_D\) ionized donors and few charged vacancies, \(n\simeq N_D\). The Fermi level is held by the doping, and even the charged product is nearly independent of \(\mu_{Ga}\).

**Strong compensation.** If \(V_{Ga}^{3-}\) balances almost all donors, \(3[V_{Ga}^{3-}]\simeq N_D\). Its concentration is also proportional to \(e^{-\mu_{Ga}/kT}n^3\), so \(n\propto e^{\mu_{Ga}/3kT}\). The product (7) then varies as \(e^{2\mu_{Ga}/3kT}\). The neutral product remains constant in both limits.

## 6. Donor-doped GaN at growth temperature

The example uses round model parameters:

- \(T=1300\) K, so \(kT=0.1120\) eV; \(N_s=4.4\times10^{22}\) cm\(^{-3}\).
- Ionized donors \(N_D=10^{18}\) cm\(^{-3}\); gap 2.8 eV.
- Electron and hole masses \(0.20\) and \(1.5\) free-electron masses, giving \(N_c=2.02\times10^{19}\) cm\(^{-3}\).
- Acceptor levels 0.5, 0.9 and 1.4 eV; \(\varepsilon_D=2.6\) eV.

Let \(\Delta\) be \(\mu_{Ga}\) measured from the gallium-rich limit. The neutral formation free energies are \(7.0\,\text{eV}+\Delta\) for \(V_{Ga}\) and \(3.0\,\text{eV}-\Delta\) for \(V_N\). Their sum is \(g_S=10.0\) eV, and

\[
[V_{Ga}^0][V_N^0]=(4.4\times10^{22})^2e^{-10.0/0.112025}
=3.31\times10^6\ \text{cm}^{-6}.
\]

At \(\Delta=0\) the factors are \(3.21\times10^{-5}\) and \(1.03\times10^{11}\) cm\(^{-3}\). At \(\Delta=-1\) eV they are \(0.242\) and \(1.37\times10^7\) cm\(^{-3}\). Each has changed by \(e^{1/0.11203}\simeq7500\), in opposite directions. A concentration below one per cubic centimetre is a statistical mean: a small crystal contains a neutral gallium vacancy for only a small fraction of the time.

The charged state is far more abundant. Solving charge neutrality at \(\Delta=-1\) eV gives \(E_F=2.4366\) eV. The formation free energy of \(V_{Ga}^{3-}\) is then

\[
7.0-1.0+(0.5+0.9+1.4)-3(2.4366)=1.490\ \text{eV},
\]

and its concentration is

\[
4.4\times10^{22}e^{-1.490/0.11203}\simeq7.4\times10^{16}\ \text{cm}^{-3}.
\]

Each such vacancy removes three electrons, \(2.2\times10^{17}\) cm\(^{-3}\) in all. The electron density falls to \(7.8\times10^{17}\) cm\(^{-3}\), a compensation of 22 %. At \(\Delta=0\) it is 0.006 %, and at \(-0.5\) eV it is 0.5 %.

Between \(\Delta=0\) and \(-1\) eV the charged product (7) falls to 0.603 of its first value. The ratio of \(n^2\) is 0.607. The small difference is electron degeneracy: the neutrality calculation uses Fermi–Dirac electrons, whereas the \(n^2\) law assumes Boltzmann statistics, which overestimates \(n\) by 1.8 % at the gallium-rich end.

The product of total concentrations falls further, to 0.572. Part of the nitrogen population is neutral, and \([V_{Ga}^{3-}][V_N^0]\) varies as \(n^3\) instead of \(n^2\). The neutral product is \(3.31\times10^6\) cm\(^{-6}\) at all three values of \(\Delta\). The numerical output lists the intermediate case.

## 7. Real growth and the limits of the model

A temperature near 1300 K and a donor density of \(10^{18}\) cm\(^{-3}\) lie in the usual range for vapour growth of n-type GaN. The gap of 2.8 eV stands for its roughly 3.4 eV room-temperature value reduced by heating. The vacancy energies are less certain: calculated values differ between methods by an eV or more, and 7 eV for neutral \(V_{Ga}\) is on the low side. Raising it by 0.5 eV at \(\Delta=-1\) eV has the same effect on \(V_{Ga}\) as moving to \(\Delta=-0.5\) eV, so compensation would drop from 22 % to about 0.5 %. The acceptor levels matter as much, because their sum enters the energy of \(V_{Ga}^{3-}\): raising all three by only 0.1 eV lowers the compensation at \(\Delta=-1\) eV from 22 % to about 3 %. The levels used here are near the low end of calculated values, and hybrid-functional calculations place them roughly 1 eV higher each. With levels of 1.4, 1.5 and 1.9 eV the model gives only about \(4\times10^9\) gallium vacancies per cm\(^3\) at \(\Delta=-1\) eV, and isolated vacancies compensate nothing measurable. The value \(\Delta=-1\) eV is itself extreme. At equilibrium it needs a nitrogen activity 7500 times that of the gallium-rich limit, or an N\(_2\) fugacity about \(6\times10^7\) times higher. Fugacity equals pressure only for an ideal gas; in dense nitrogen, repulsion between molecules makes the required pressure ratio much smaller. The pressure is still several GPa, enough to shift \(g_S\) by several \(kT\) (see Stress below), so along that route the pressure is not fixed and the neutral product changes. Even so, nitrogen gas cannot supply this at the pressures of ordinary vapour growth; ammonia that has hardly decomposed, with little hydrogen present, can reach or pass it, and in a hydrogen carrier it still supplies roughly three quarters of that eV. The 22 % is a model result, not a prediction for a given film.

Growth itself breaks the equilibrium assumption, because it needs a driving force \(\sigma=\mu_{Ga}+\mu_N-g_0>0\). If the vacancies still equilibrate with these chemical potentials, multiplying (2) and (3) in the dilute limit gives

\[
[V_{Ga}^0][V_N^0]=N_s^2e^{-(g_S+\sigma)/kT}.
\]

For \(\sigma=0.1\) eV the product is 0.41 of its equilibrium value. It stays independent of \(\mu_{Ga}\) if \(\sigma\) is held fixed. If vacancies cannot reach a surface or another source of sites in time, the mass-action law does not apply. During cooling, the total vacancy concentrations may freeze in at values belonging to a higher temperature, while electrons still redistribute among the charge states. The neutral product then generally follows the law at neither temperature.

Other omissions have these sizes:

- **Screening.** The Debye length is 4.9 nm at \(\Delta=-1\) eV. In Debye–Hückel theory a charge \(qe\) is lowered by \(q^2w\), with \(w=e^2/(8\pi\epsilon\lambda)\), where \(\epsilon\) is the permittivity (9.5 times the vacuum value) and \(\lambda\) the Debye length. Turning three free electrons and a neutral vacancy into \(V_{Ga}^{3-}\) gains \(9w-3w=6w=0.093\) eV. With this shift, compensation rises from 22 % to about 33 %. This counts donors and vacancies as mobile screening charges; with electrons alone the length is 8.7 nm and compensation about 28 %. The thermal wavelength of the electrons, 4.6 nm, is close to the Debye length, so the classical theory gives only the size of the effect. The linear theory is also strained for a triple charge, since \(9w\) is about \(1.2\,kT\); see Pairing below. Neutral vacancies have no such shift at this order.
- **Band parameters.** At fixed \(n\), and with the acceptor levels fixed from the valence edge, a gap wider by 0.1 eV multiplies \([V_{Ga}^{3-}]\) by 15. An electron mass larger by 10 % multiplies it by 0.65. The band is taken as parabolic; at 1300 K a two-band estimate of nonparabolicity raises \(N_c\) by about 10 % and lowers the compensation at \(\Delta=-1\) eV from 22 % to about 19 %.
- **Temperature.** If \(g_S\) had no entropy part, heating by 10 K would double the neutral product. This is why the statement requires fixed temperature.
- **Stress.** A formation volume of \(1/N_s\), the volume of one formula unit, under 1 GPa would change \(g_S\) by about \(1.3\,kT\). At 760 Torr the same estimate is \(10^{-4}\,kT\).
- **Pairing.** For an assumed binding of 1.5 eV, about \(3\times10^{-5}\) nitrogen vacancies neighbour each gallium vacancy at \(\Delta=0\). For donors on the twelve nearest gallium sites, with an assumed binding of 0.3 eV, the figure is 0.004. This counts one shell only and understates association if the donors are mobile. The continuum Coulomb attraction to \(V_{Ga}^{3-}\) is 1.4 eV at that distance. The screened attraction on gallium sites beyond 0.6 nm alone holds about 0.4 donors per vacancy beyond what the linear theory gives, which raises the compensation at \(\Delta=-1\) eV from 33 % to about 37 %. Stronger binding changes the picture: at the same donor density, donors on nitrogen sites bound by 1.5 eV would sit beside nearly every gallium vacancy. The law concerns isolated vacancies; pairs must be counted as separate defects.

Several of these effects change the concentrations strongly. A change in \(g_S\) rescales the neutral product, but at fixed temperature and pressure it does not restore a dependence on \(\mu_{Ga}\) within the dilute model.

## Table of computed values

```
LATTICE TEST (energies in kT)
g0, a, b, g_S = -12.0, 12.0, 14.0, 14.0 kT
charged minus neutral V_Ga energy = -1.0 kT
predicted neutral product = 8.31529e-07
N excess -60000 atoms: mu_Ga = -3.0403 kT, x_Ga0 = 1.2838e-04, x_N0 = 6.4746e-03
  product = 8.31199e-07, mu_Ga+mu_N-g0 = -0.00697 kT
N excess 0 atoms: mu_Ga = -4.3451 kT, x_Ga0 = 4.7285e-04, x_N0 = 1.7583e-03
  product = 8.31417e-07, mu_Ga+mu_N-g0 = -0.00352 kT
N excess 60000 atoms: mu_Ga = -5.6482 kT, x_Ga0 = 1.7323e-03, x_N0 = 4.7995e-04
  product = 8.31419e-07, mu_Ga+mu_N-g0 = -0.00694 kT
span of mu_Ga = 2.6078 kT, predicted from composition = 2.6078 kT
GaN EXAMPLE (round model parameters)
T = 1300 K, kT = 0.11203 eV, gap = 2.8 eV
sites = 4.40e+22 cm^-3, donors = 1.0e+18 cm^-3
masses e, h = 0.20, 1.50 m_e
Nc, Nv = 2.025e+19, 4.159e+20 cm^-3
Ga-rich neutral V_Ga, V_N = 7.0, 3.0 eV
V_Ga levels above valence edge = 0.5, 0.9, 1.4 eV
V_N (+/0) level above valence edge = 2.6 eV
g_S = 10.0 eV; predicted neutral product = 3.3066e+06 cm^-6
mu_Ga = 0.0 eV: E_F = 2.4650 eV, n = 9.9994e+17 cm^-3
  neutral V_Ga, V_N = 3.208e-05, 1.031e+11 cm^-3
  neutral product = 3.3066e+06 cm^-6
  V_Ga 3-, V_N + = 2.087e+13, 3.441e+11 cm^-3
  total V_Ga, V_N = 2.088e+13, 4.472e+11 cm^-3
  total product = 9.3345e+24 cm^-6
  donors compensated = 0.006 %
mu_Ga = -0.5 eV: E_F = 2.4644 eV, n = 9.9465e+17 cm^-3
  neutral V_Ga, V_N = 2.783e-03, 1.188e+09 cm^-3
  neutral product = 3.3066e+06 cm^-6
  V_Ga 3-, V_N + = 1.782e+15, 3.987e+09 cm^-3
  total V_Ga, V_N = 1.782e+15, 5.175e+09 cm^-3
  total product = 9.2229e+24 cm^-6
  donors compensated = 0.535 %
mu_Ga = -1.0 eV: E_F = 2.4366 eV, n = 7.7933e+17 cm^-3
  neutral V_Ga, V_N = 2.415e-01, 1.369e+07 cm^-3
  neutral product = 3.3066e+06 cm^-6
  V_Ga 3-, V_N + = 7.355e+16, 5.886e+07 cm^-3
  total V_Ga, V_N = 7.356e+16, 7.255e+07 cm^-3
  total product = 5.3367e+24 cm^-6
  donors compensated = 22.067 %
N-rich/Ga-rich: charged product 0.6028, n^2 0.6074, total product 0.5717
SIZES OF NEGLECTED EFFECTS
finite dilution: vacancy fraction 1.67e-06, mu-sum shift -1.87e-07 eV
Boltzmann error in Ga-rich n = 1.76 %
relative permittivity 9.5, Debye length 4.91 nm
N-rich V_Ga 3- net lowering 0.093 eV; compensation becomes 32.5 %
0.1 eV wider gap, fixed n: V_Ga 3- times 14.6
10 % heavier electron, fixed n: V_Ga 3- times 0.65
760 Torr times one cell volume = 1.44e-05 eV, 1.28e-04 kT
1 GPa stress times one cell volume = 1.42e-01 eV, 1.27e+00 kT
10 K hotter, zero formation entropy: product times 1.98
V_N neighbour per V_Ga, 1.5 eV binding, Ga-rich = 2.7e-05
donor neighbour per V_Ga, 0.3 eV binding = 4.0e-03
V_N 3+/V_N +, (3+/+) level 0.6 eV, N-rich = 5.8e-15
```
